# Fisher–Lee transmission and current conservation in an atomic-scale filament

## Definitions and conventions

A filament has $N$ orthonormal orbitals and the Hamiltonian matrix $H$. It is joined to two semi-infinite electrodes, $\alpha=L,R$, with Hamiltonians $H_\alpha$. The matrix $\tau_\alpha$ carries amplitude from electrode $\alpha$ into the filament, and $\tau_\alpha^\dagger$ carries it back. Define

$$g_\alpha=(E+i0^+-H_\alpha)^{-1},\quad \Sigma_\alpha=\tau_\alpha g_\alpha\tau_\alpha^\dagger,\quad \Gamma_\alpha=i(\Sigma_\alpha-\Sigma_\alpha^\dagger),$$

$$G=(E-H-\Sigma_L-\Sigma_R)^{-1},\quad \Gamma=\Gamma_L+\Gamma_R,\quad A=i(G-G^\dagger).$$

The self-energy $\Sigma_\alpha$ describes an excursion into an electrode and back. Its anti-Hermitian part, $-i\Gamma_\alpha/2$, describes escape. Both $\Sigma_\alpha$ and $\Gamma_\alpha$ are energies, and $G$ is an inverse energy.

The elementary charge is $e>0$. The current $I$ is $e$ times the net number of electrons passing from $L$ to $R$ per second; the conventional electric current points the other way. The chemical potentials satisfy $\mu_L-\mu_R=eV$, and $f_\alpha(E)$ is the Fermi function of electrode $\alpha$.

**Assumptions.**

1. Electrons are independent, or move in a fixed mean field, and $H=H^\dagger$.
2. The electrodes are coupled only through the filament, and each injects electrons with its own equilibrium distribution.
3. The state is steady. The energies considered avoid band edges, $G$ exists there, and no bound state outside the electrode bands contributes.

## Theorem

Under these assumptions, with twofold spin degeneracy,

$$T(E)=\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger],\qquad I=\frac{2e}{h}\int T(E)\,[f_L(E)-f_R(E)]\,dE .$$

At every such energy the flow out of one electrode equals the flow into the other. Moreover $T=\mathrm{Tr}[t^\dagger t]$, where $t$ is the block of a unitary scattering matrix that leads from $L$ to $R$.

Including both self-energies is not sufficient by itself: $H$ must also be Hermitian, and the same self-energies must enter $G$ and the injection.

## Lemma 1: the filament amplitude

Let $\psi$ be the amplitude in the filament and $\chi_\alpha$ that in electrode $\alpha$. The stationary Schrödinger equation reads

$$(E-H)\psi=\tau_L\chi_L+\tau_R\chi_R,\qquad (E-H_\alpha)\chi_\alpha=\tau_\alpha^\dagger\psi .$$

Start from a normalized eigenstate $\varphi_q$ of the isolated electrode $L$, with energy $E_q=E$. The added waves must travel outward, which selects the retarded $g_\alpha$:

$$\chi_L=\varphi_q+g_L\tau_L^\dagger\psi,\qquad \chi_R=g_R\tau_R^\dagger\psi .$$

Substitution into the filament equation gives

$$(E-H)\psi=\tau_L\varphi_q+\Sigma_L\psi+\Sigma_R\psi
\quad\Longrightarrow\quad \psi_q=G\tau_L\varphi_q. \qquad\square$$

Both self-energies appear because the wave can leave through either contact, although it was sent in through one.

## Lemma 2: broadening counts incoming states

Since $1/(x+i0^+)-1/(x-i0^+)=-2\pi i\,\delta(x)$, we have $g_\alpha-g_\alpha^\dagger=-2\pi i\,\delta(E-H_\alpha)$. Therefore

$$\Gamma_\alpha=i\tau_\alpha(g_\alpha-g_\alpha^\dagger)\tau_\alpha^\dagger
=2\pi\sum_q\delta(E-E_q)\,\tau_\alpha\varphi_q\varphi_q^\dagger\tau_\alpha^\dagger. \qquad\square$$

The sum becomes an integral for an infinite electrode. Each term is non-negative, so $\Gamma_\alpha$ has no negative eigenvalue.

## Lemma 3: flux through a contact

In time-dependent form, $i\hbar\dot\chi_R=H_R\chi_R+\tau_R^\dagger\psi$. The Hermitian $H_R$ only moves probability within the electrode. The coupling term supplies the flux

$$J_R=\frac{1}{i\hbar}\left(\chi_R^\dagger\tau_R^\dagger\psi-\psi^\dagger\tau_R\chi_R\right)
=\frac{2}{\hbar}\mathrm{Im}(\chi_R^\dagger\tau_R^\dagger\psi).$$

For a wave sent in from $L$, $\chi_R=g_R\tau_R^\dagger\psi$, so the bracket is $\psi^\dagger\Sigma_R^\dagger\psi$. From $\Sigma_R^\dagger-\Sigma_R=i\Gamma_R$,

$$\mathrm{Im}(\psi^\dagger\Sigma_R^\dagger\psi)
=\frac{\psi^\dagger(\Sigma_R^\dagger-\Sigma_R)\psi}{2i}
=\frac{\psi^\dagger\Gamma_R\psi}{2},\qquad
J_R=\frac{\psi^\dagger\Gamma_R\psi}{\hbar}. \qquad\square$$

## Lemma 4: the spectral identity

For Hermitian $H$,

$$G^{-1}-(G^\dagger)^{-1}=-(\Sigma_L+\Sigma_R)+(\Sigma_L+\Sigma_R)^\dagger=i\Gamma .$$

Multiplying by $G$ on the left and $G^\dagger$ on the right gives $G^\dagger-G=iG\Gamma G^\dagger$. The opposite order gives $G^\dagger-G=iG^\dagger\Gamma G$. Multiplication by $-i$ yields

$$A=G\Gamma G^\dagger=G^\dagger\Gamma G. \qquad\square$$

## Proof of the transmission and current formulas

Scattering states that start in $L$ are filled with probability $f_L(E_q)$. By Lemmas 1 and 3, their current into $R$, for two spins, is

$$I_{L\to R}=\frac{2e}{\hbar}\sum_q f_L(E_q)\,
\varphi_q^\dagger\tau_L^\dagger G^\dagger\Gamma_RG\tau_L\varphi_q .$$

Insert $\int\delta(E-E_q)\,dE=1$, write the scalar as a trace, and use Lemma 2:

$$I_{L\to R}=\frac{2e}{\hbar}\int f_L\frac{\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger]}{2\pi}\,dE
=\frac{2e}{h}\int f_LT\,dE .$$

The reverse flow contains $T'=\mathrm{Tr}[\Gamma_LG\Gamma_RG^\dagger]$. To compare them, take the trace of $\Gamma_L$ with both forms of $A$:

$$\mathrm{Tr}[\Gamma_LG(\Gamma_L+\Gamma_R)G^\dagger]
=\mathrm{Tr}[\Gamma_LG^\dagger(\Gamma_L+\Gamma_R)G].$$

The terms with two factors $\Gamma_L$ agree by cyclic permutation and cancel. What remains is

$$T'=\mathrm{Tr}[\Gamma_LG^\dagger\Gamma_RG]=\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger]=T .$$

Subtracting the reverse flow proves the current formula. Time-reversal symmetry was not used; the equality comes from having two terminals and no loss. $\square$

At zero temperature and small bias, $I=G_0T(E_F)V$ with $G_0=2e^2/h$. When $f_L=f_R$, the current vanishes.

## Proof of conservation with both self-energies

The flux into the filament through $L$ is $(2/\hbar)\mathrm{Im}(\psi^\dagger\tau_L\chi_L)$. For states from $L$, $\chi_L=\varphi_q+g_L\tau_L^\dagger\psi$ has two parts.

Summed with weight $2\pi\delta(E-E_q)$, the first part gives $2\,\mathrm{Im}\,\mathrm{Tr}[\Gamma_LG^\dagger]=\mathrm{Tr}[\Gamma_LA]$, because $(G^\dagger-G)/(2i)=A/2$. The second gives $2\,\mathrm{Im}(\psi^\dagger\Sigma_L\psi)=-\psi^\dagger\Gamma_L\psi$, whose sum is $-\mathrm{Tr}[\Gamma_LG\Gamma_LG^\dagger]$. States from $R$ have only a part of this second kind at $L$.

Define

$$D=f_LG\Gamma_LG^\dagger+f_RG\Gamma_RG^\dagger .$$

The dimensionless inflow through contact $\alpha$, per spin, is then

$$K_\alpha=\mathrm{Tr}[\Gamma_\alpha(f_\alpha A-D)],$$

and its contribution to the current is $(2e/h)K_\alpha\,dE$. The two inflows add to

$$K_L+K_R=\sum_\alpha f_\alpha\mathrm{Tr}[\Gamma_\alpha A]-\mathrm{Tr}[\Gamma D].$$

The last trace equals

$$\mathrm{Tr}[\Gamma D]=\sum_\alpha f_\alpha\mathrm{Tr}[\Gamma G\Gamma_\alpha G^\dagger]
=\sum_\alpha f_\alpha\mathrm{Tr}[\Gamma_\alpha G^\dagger\Gamma G]
=\sum_\alpha f_\alpha\mathrm{Tr}[\Gamma_\alpha A].$$

Hence $K_L+K_R=0$. Inserting $A=G\Gamma G^\dagger$ in $K_L$ also gives $K_L=T(f_L-f_R)$, which agrees with the theorem. $\square$

The balance also holds inside the filament. Suppose that only neighbouring layers are coupled and that each electrode touches only its end layer. The flux from layer $j$ to $j+1$ follows as in Lemma 3:

$$K_{j\to j+1}=2\,\mathrm{Im}\,\mathrm{Tr}[H_{j+1,j}D_{j,j+1}].$$

In a steady state the probability in layers $1,\dots,j$ is constant, so this flux equals $K_L$ for every cut.

## The Fisher–Lee amplitudes

Factor $\Gamma_\alpha=W_\alpha W_\alpha^\dagger$, with one column for each open mode, and put $W=(W_L,W_R)$. Define

$$S=-1+iW^\dagger GW,\qquad t=iW_R^\dagger GW_L .$$

Since $WW^\dagger=\Gamma$,

$$S^\dagger S=1-iW^\dagger(G-G^\dagger)W+W^\dagger G^\dagger\Gamma GW
=1-W^\dagger(A-G^\dagger\Gamma G)W=1 .$$

Thus reflection plus transmission equals the number $M$ of open incoming modes. Cyclic permutation gives $\mathrm{Tr}[t^\dagger t]=\mathrm{Tr}[\Gamma_RG\Gamma_LG^\dagger]$.

It remains to show that $t$ is the wave amplitude. Take layered electrodes with spacing $a$, real transverse modes $u_m$ and hopping $-t_e$, so that

$$E=\varepsilon_m-2t_e\cos k_m,\qquad \hbar v_m/a=2t_e\sin k_m .$$

Adding one layer to a semi-infinite chain leaves its end unchanged, so $g_m^{-1}=E-\varepsilon_m-t_e^2g_m$. The outgoing solution is $g_m=-e^{ik_m}/t_e$: both sides equal $-t_ee^{-ik_m}$. With contact hopping $-t_c$,

$$\Gamma_m=\frac{2t_c^2\sin k_m}{t_e}=\left(\frac{t_c}{t_e}\right)^2\frac{\hbar v_m}{a},\qquad
w_m=\frac{t_c}{t_e}\sqrt{\frac{\hbar v_m}{a}}\,u_m .$$

Let the left electrode end at layer 0. Its isolated standing wave, $u_n(e^{ik_nj}-e^{2ik_n}e^{-ik_nj})$, vanishes at $j=1$. At $j=0$ it equals $-2ie^{ik_n}\sin k_n\,u_n$, so Lemma 1 gives

$$\psi=2it_c\sin k_n\,e^{ik_n}Gu_n .$$

Here $u_n$ acts on the first filament layer. In the first layer of the right electrode, mode $m$ has amplitude $(t_c/t_e)e^{ik_m}u_m^\dagger\psi$, where $u_m^\dagger$ selects the last filament layer. Multiplication by $\sqrt{v_m/v_n}$ converts amplitude to flux normalization:

$$t^{\rm wave}_{mn}=e^{i(k_m+k_n)}\,i\,w_m^\dagger Gw_n .$$

This is $t_{mn}$ up to phases set by the reference layers. For $t_c=t_e$ its modulus is $\hbar\sqrt{v_mv_n}\,|u_m^\dagger Gu_n|/a$. Reflection gains the extra term $-e^{2ik_n}\delta_{mn}$ from the standing wave, as in $S$. $\square$

These amplitudes were tested by solving the Schrödinger equation with explicit incoming and outgoing waves, without Green functions. The filament was a random complex Hermitian matrix of eight orbitals, with contact hoppings 1.1 and 1.6 eV. At three energies, with 2, 2 and 1 open modes, the largest absolute deviation was $1.1\times10^{-15}$.

## When conservation fails

**Absorption.** Replace $H$ by $H-i\eta$ with $\eta>0$. Lemma 4 becomes $A=G^\dagger(\Gamma+2\eta)G$. For one wave in each open mode of $L$, the inflow is

$$\mathrm{Tr}[\Gamma_L(A-G\Gamma_LG^\dagger)]
=T+2\eta\,\mathrm{Tr}[G\Gamma_LG^\dagger].$$

The last term is lost inside the filament. A small imaginary energy added there for numerical convenience therefore acts as a third, empty reservoir, which takes electrons and returns none. Without time-reversal symmetry, an absorber on a single site can also destroy $T=T'$: with $-0.5i$ eV on one site of the random filament, the two differed by 0.0080 at $E=0.3$ eV.

**A missing self-energy.** Let $G_1=(E-H-\Sigma_L)^{-1}$, but keep $\Gamma_R$ in the trace. Lemma 4 now gives $A_1=G_1\Gamma_LG_1^\dagger$, so the net inflow through $L$ is zero. The supposed outflow $\mathrm{Tr}[\Gamma_RG_1\Gamma_LG_1^\dagger]$ is generally not zero.

A single level shows the size of the error. Take both self-energies to be purely imaginary, so that omitting one does not move the level. At resonance $G=-2i/(\Gamma_L+\Gamma_R)$ and $G_1=-2i/\Gamma_L$, hence

$$T=\frac{4\Gamma_L\Gamma_R}{(\Gamma_L+\Gamma_R)^2},\qquad
T_{\rm false}=\frac{4\Gamma_R}{\Gamma_L}.$$

They agree to leading order when $\Gamma_R\ll\Gamma_L$. For equal contacts the true value is 1 and the false one is 4. Omitting $\Sigma_R$ from $G$ is thus a weak-coupling approximation for this level, not a conserving theory of an open filament.

## Example: a constriction in oxygen-deficient HfO₂

Consider two strands of five vacancy-derived orbitals, spaced 0.3 nm apart. The site energy is 0.1 eV above the Fermi energy, the hopping along a strand is $-0.8$ eV, and that between strands is $-0.4$ eV. One middle site has been refilled by oxygen and is raised by 3.0 eV. The electrodes are two-strand ladders with $t_e=2.0$ eV and hopping $-0.5$ eV between strands; $t_c=1.2$ eV.

At $E=0$ the electrode modes have $\varepsilon=\pm0.5$ eV, so $\cos k=\pm0.125$ and $\sin k=0.992$. Each contact broadening is

$$\Gamma_m=\frac{2(1.2)^2(0.992)}{2.0}\ \text{eV}=1.43\ \text{eV}.$$

Inversion of the ten-orbital matrix gives $T=1.242$ and reflection 0.758; their sum is the two incoming modes. The eigenvalues of $t^\dagger t$ are 0.9999 and 0.2421.

The second channel exists because the refilled site has a finite energy. If that site were removed, every wave would pass through the single remaining middle orbital. The amplitude beyond it would be one fixed vector times the amplitude on that orbital, so $t$ would have rank one.

The linear conductance at zero temperature is $77.48\times1.2420=96.2$ µS. At 300 K and 0.1 V, with $\mu_{L,R}=\pm0.05$ eV and fixed site energies, the current is 9.619 µA at both contacts and through all four layer cuts. The resistance is 10.4 kΩ.

A separate test used electrodes of 400 layers, filled at these chemical potentials and joined to an empty filament at time zero. Averaged from 52.7 to 79.0 fs, the currents at the left and right contacts were 9.6191 and 9.6196 µA. This confirms the sign and the prefactor $2e/h$ in this model.

The stored probability per unit energy, $\mathrm{Tr}[G\Gamma_LG^\dagger]/2\pi$, divided by the arrival rate per unit energy, $M/h$, gives the mean dwell time

$$\tau=\frac{\hbar}{M}\mathrm{Tr}[G\Gamma_LG^\dagger]=2.2\ \text{fs}.$$

It averages over transmitted and reflected waves. With $\eta=0.001$ eV, the lost flux is 0.0133 out of two incoming modes. Leaving out $\Sigma_R$ at the Fermi energy gives a false outflow of 6.36, although two modes can carry at most 2; between $-2$ and 2 eV the false value rises above 17.

## What the model leaves out

The parameters are round values for a strongly coupled vacancy filament, not a computed band structure of HfO₂. A read voltage near 0.1 V and a conductance of order $G_0$ are reasonable for a narrow conducting filament. The 1.8 nm between electrodes stands for a constriction; a memory oxide is typically several nanometres thick. The following estimates change one effect at a time.

- **Voltage profile and charge.** A linear voltage drop, with the electrode bands shifted accordingly, changes the current by 0.005%. This value belongs to the mirror-symmetric filament; with the refilled site in an end layer the change is about 0.1% and depends on the sign of the bias. For a rough relative permittivity of 20, the charging energy at 0.3 nm is 0.24 eV. The contact broadening acts only on the end layers; the filament levels near the Fermi energy acquire widths of about 0.5 to 1.0 eV, two to four times this charging energy. A bulk permittivity is doubtful at so short a distance, and the repulsion on one site may be larger. The largest bias-induced site charge is 0.033 $e$; its one-pass electrostatic shift, with 0.24 eV taken as an on-site repulsion only, changes the current by $-0.006$%. With 2 eV on site and Coulomb terms between sites the change is about $-0.25$%.
- **Site energies.** Moving all sites by $-0.3$ or $+0.3$ eV gives $T=1.231$ or 1.204. The rise of the refilled site matters more: 2 or 5 eV in place of 3 eV gives $T=1.42$ or 1.10.
- **Dephasing.** A floating probe with broadening 0.02 eV on every site takes in and returns equal currents. The coherent part is then 1.162 and the total 1.207, which is 2.8% below the original transmission. The broadening is an assumed value, and the reduction grows with it: 6.6% at 0.05 eV and 12% at 0.1 eV.
- **Heat.** The Joule power is 0.96 µW. Let half of it, $Q$, enter each electrode through a hemispherical surface of radius $r=1$ nm and spread into material of heat conductivity $\kappa$. The rise at that surface is $Q/(2\pi\kappa r)$, about 77 K for a deliberately low $\kappa=1$ W/(m K). Through the Fermi functions alone this changes the current by $-0.02$%; atomic motion is not included.
- **Series resistance.** Current spreading from the same surface into material of resistivity $\rho=200$ µΩ cm meets the resistance $\rho/(2\pi r)$ in each electrode. The two together add about 640 Ω, or 6% of the filament resistance.
- **Surrounding oxide.** Tunnelling through 9 nm² of oxide, with a 2 eV barrier and mass $0.15m_e$, adds about 0.004% to the conductance if only the exponential decay is kept. For a rectangular barrier, matching the waves at the two interfaces multiplies this by a factor of at most about 4, and image-force lowering of so thin a barrier can add roughly another order of magnitude. The contribution remains small for this area, but it grows in proportion to the area over which the oxide is this thin.

The order of these corrections depends on the assumed inputs. The electrode resistance exceeds the dephasing correction for the values above, but not for a probe broadening of 0.05 eV or a resistivity of 50 µΩ cm, and the uncertainty in the energy of the refilled site exceeds both. Real devices also break the assumption of a fixed, independent-electron Hamiltonian: vacancies can move, and charge can be trapped with a local lattice distortion. If the hopping between vacancies is small compared with the charging or distortion energy, transport can become a sequence of localized hops. The small corrections above do not bound that change, and the coherent formula with this $H$ should not then be used.

## Calculated quantities

```
Layers 5, strands 2, spacing 0.3 nm
Site energy, hopping, rung: 0.1, 0.8, 0.4 eV
Rise of refilled site: 3.0 eV
Electrode hopping, rung: 2.0, 0.5 eV
Contact hopping: 1.2 eV; Fermi energy: 0 eV
Read voltage 0.1 V, temperature 300 K
Wave matching, largest deviation: 1.1e-15
Open modes at the three test energies: [2, 2, 1]
T_LR-T_RL with third absorber (size): 0.0080
Injection sum, relative deviation: 3.2e-04
Contact broadening, diagonal: 1.4287 eV
Transmission at Fermi energy: 1.2420
Reflection at Fermi energy: 0.7580
Eigenchannels: 0.9999, 0.2421
Conductance quantum: 77.481 uS
Zero-temperature linear conductance: 96.233 uS
Current from left electrode: 9.6193 uA
Current into right electrode: 9.6193 uA
Layer-cut currents: 9.6193 9.6193 9.6193 9.6193 uA
Time evolution, left contact: 9.6191 uA
Time evolution, right contact: 9.6196 uA
Averaging window: 52.7 to 79.0 fs
Conductance I/V at 300 K: 96.193 uS
Resistance V/I at 300 K: 10.396 kohm
Mean dwell time per incoming mode: 2.201 fs
Lost flux for eta = 0.001 eV: 0.01333
Sigma_R omitted: net inflow 4.0e-16
Sigma_R omitted: false outflow 6.3643
Sigma_R omitted: largest false T, -2 to 2 eV: 17.145
Linear voltage drop: current change 0.005 %
Charging energy (eps_r 20): 0.240 eV
Largest bias-induced site charge: 0.03331 e
Charging: current change -0.006 %
T with all sites shifted -0.3, +0.3 eV: 1.2308, 1.2042
Probe broadening 0.02 eV: effective T 1.2074
Same, coherent part alone: 1.1618
Dephasing: transmission change -2.792 %
Joule power: 0.9619 uW
Heat conductivity 1.0 W/(m K), radius 1.0 nm
Electrode heating: 76.5 K
Heating: current change -0.020 %
Electrode resistivity: 200 uohm cm
Series resistance: 637 ohm, 6.12 % of filament
Oxide barrier 2.0 eV, mass 0.15 m_e, area 9.0 nm2
Oxide tunnel length: 1.80 nm
Oxide tunnel conductance: 3.90e-03 uS
Oxide share of conductance: 4.05e-03 %
```
